# Estimating the Electric Field That Ionizes a GaN Exciton: a numerical check

```python
# Result under test: the work estimate F_I = E_b/(e a) for a hydrogenic exciton
# is the field scale where its ionization width is comparable with E_b;
# it is not a threshold, since tunnelling ionizes the pair at lower fields.
# Symbols: E_b binding energy, a Bohr radius, mu reduced mass, eps dielectric
# constant, f = F/F_I, Gamma full width. Scaled units: energy E_b, length a,
# H = -Laplacian - 2/r + f z, resonance energy E = E_r - i Gamma/2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, eigvals
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import eval_genlaguerre, roots_laguerre

# ---------- inputs (rough typical values for GaN) ----------
binding_eV = 0.029
radius_nm = 2.8
temperature_K = 300.0
electron_mass = 0.20
gap_eV = 3.4
breakdown_MVcm = 3.0
carriers_cm3 = 1e17
mass_ratio = 0.8          # in-plane reduced mass / reduced mass along c

# ---------- work estimate and implied material parameters ----------
field_V_m = binding_eV / (radius_nm * 1e-9)
field_MVcm = field_V_m / 1e8
E_J, a_m = binding_eV * sc.e, radius_nm * 1e-9
eps = sc.e**2 / (8 * np.pi * sc.epsilon_0 * E_J * a_m)
mu = sc.hbar**2 / (2 * E_J * a_m**2) / sc.m_e


def radial_ground_state(screening_nm=np.inf):
    """Finite-difference s state in eV and nm, from mu and eps."""
    h = 0.01
    r = h * np.arange(1, 7001)
    kinetic = sc.hbar**2 / (2 * mu * sc.m_e) / sc.e * 1e18
    coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * eps) * 1e9
    diagonal = 2 * kinetic / h**2 - coulomb * np.exp(-r / screening_nm) / r
    off = np.full(len(r) - 1, -kinetic / h**2)
    energy, vec = eigh_tridiagonal(diagonal, off, select='i',
                                   select_range=(0, 0))
    prob = vec[:, 0]**2
    prob /= prob.sum()
    return energy[0], r[np.argmax(prob)], np.sum(r * prob)


E_fd, peak_nm, mean_nm = radial_ground_state()
assert abs(E_fd + binding_eV) < 1e-4 * binding_eV
assert abs(peak_nm - radius_nm) < 0.021
assert abs(mean_nm / radius_nm - 1.5) < 1e-3


def coulomb_potential_V(r):
    return sc.e / (4 * np.pi * sc.epsilon_0 * eps * r)


step = 1e-4 * a_m
internal_field = (coulomb_potential_V(a_m - step)
                  - coulomb_potential_V(a_m + step)) / (2 * step)
assert abs(internal_field / field_V_m - 2) < 1e-6

# ---------- classical saddle and tunnelling exponent ----------


def saddle_energy(f):
    res = minimize_scalar(lambda s: 2 / s + f * s, bounds=(0.1, 50),
                          method='bounded', options={'xatol': 1e-9})
    return -res.fun


f_saddle = brentq(lambda f: saddle_energy(f) + 1, 0.03, 0.5)
assert abs(f_saddle - 1 / 8) < 1e-7
for f_test in (0.1, 0.4):
    action = 2 * quad(lambda s: np.sqrt(max(0.0, 1 - f_test * s)),
                      0, 1 / f_test)[0]
    assert abs(action - 4 / (3 * f_test)) < 1e-6

# ---------- resonance from the separated parabolic equations ----------


def separation_values(E, f_signed, angle, size):
    """Eigenvalues Z of -(x u')' + (f x^2/8 - E x/4) u = Z u, x rotated."""
    n = np.arange(size + 2)
    X = (np.diag(2.0 * n + 1) - np.diag(n[1:].astype(float), 1)
         - np.diag(n[1:].astype(float), -1))
    X2 = (X @ X)[:size, :size]
    X = X[:size, :size]
    beta = np.exp(-1j * angle)
    A = (beta * (np.diag(n[:size] + 0.5) - X / 4) - E * X / (4 * beta)
         + f_signed * X2 / (8 * beta**2))
    return eigvals(A)


def uphill_constant(E, f, size=50):
    z = separation_values(E, f, 0.0, size)
    return z[np.argmin(z.real)]


def solve_resonance(f, guess, angle=0.8, size=50):
    def mismatch(E):
        z1 = uphill_constant(E, f, size)
        z2 = separation_values(E, -f, angle, size)
        return z1 + z2[np.argmin(abs(z2 - (1 - z1)))] - 1
    e0, e1 = guess, guess + 1e-4 * (1 - 1j)
    g0, g1 = mismatch(e0), mismatch(e1)
    for _ in range(40):
        change = -g1 * (e1 - e0) / (g1 - g0)
        e0, g0 = e1, g1
        e1 = e1 + change
        if abs(change) < 1e-10:
            return e1
        g1 = mismatch(e1)
    raise RuntimeError("resonance search did not converge")


f_grid = np.concatenate(([0.02], np.arange(0.04, 1.61, 0.04)))
E_grid = []
current = -1.0 + 0j
for f_now in f_grid:
    if len(E_grid) > 1:
        current = 2 * E_grid[-1] - E_grid[-2]
    current = solve_resonance(f_now, current)
    E_grid.append(current)
E_grid = np.array(E_grid)


def resonance(f):
    guess = (np.interp(f, f_grid, E_grid.real)
             + 1j * np.interp(f, f_grid, E_grid.imag))
    return solve_resonance(f, guess)


def width(f):
    return -2 * resonance(f).imag


# low-field limits: Stark coefficient and tunnelling exponent
stark_coefficient = (resonance(0.02).real + 1) / 0.02**2
assert abs(stark_coefficient + 9 / 8) < 5e-3
f1, f2 = 0.07, 0.08
slope = (np.log(f1 * width(f1)) - np.log(f2 * width(f2))) / (1 / f1 - 1 / f2)
assert abs(slope + 4 / 3) < 0.05     # remaining part is of order f^2

# stability against rotation angle and basis size
E_one = resonance(1.0)
assert abs(solve_resonance(1.0, E_one, 0.65, 42) - E_one) < 1e-6

# ---------- second road: unseparated spherical basis ----------


def spherical_spectrum(f, angle=0.5, n_radial=26, n_l=15, scale=2.0):
    x, weight = roots_laguerre(n_radial + 4)
    p, dp = [], []
    for n in range(n_radial):
        norm = np.sqrt((n + 1) * (n + 2))
        L = eval_genlaguerre(n, 2, x)
        dL = -eval_genlaguerre(n - 1, 3, x) if n > 0 else np.zeros_like(x)
        p.append(x * L / norm)
        dp.append((L + x * dL - x * L / 2) / norm)
    p, dp = np.array(p), np.array(dp)

    def integral(g, values):
        return (g * (weight * values)) @ g.T
    l = np.arange(n_l)
    c = (l[:-1] + 1) / np.sqrt((2 * l[:-1] + 1) * (2 * l[:-1] + 3))
    cosine = np.diag(c, 1) + np.diag(c, -1)
    rot = np.exp(1j * angle)
    H = np.kron(np.eye(n_l), scale**2 * integral(dp, 1.0) / rot**2
                - 2 * scale * integral(p, 1 / x) / rot)
    H = H + np.kron(np.diag(l * (l + 1.0)),
                    scale**2 * integral(p, 1 / x**2) / rot**2)
    H = H + f * rot * np.kron(cosine, integral(p, x) / scale)
    return eigvals(H)


spherical_error = 0.0
for f_test in (0.2, 1.0):
    levels = spherical_spectrum(f_test)
    spherical_error = max(spherical_error,
                          np.min(abs(levels - resonance(f_test))))
assert spherical_error < 1e-4

# ---------- third road: line shape at real energies, no rotation ----------


def outgoing_amplitude_squared(E, f, end=200.0):
    z2 = 1 - uphill_constant(E, f).real
    start = 1e-6

    def equation(x, y):
        return [y[1] / x, -(f * x**2 / 8 + E * x / 4 + z2) * y[0]]
    sol = solve_ivp(equation, (start, end), [1 - z2 * start, -z2 * start],
                    method='DOP853', rtol=1e-9, atol=1e-12)
    u, w = sol.y[:, -1]
    v, dv = np.sqrt(end) * u, (u / 2 + w) / np.sqrt(end)
    k = np.sqrt(f * end / 8 + E / 4 + z2 / end + 1 / (4 * end**2))
    return k * v**2 + dv**2 / k


def line_analysis(f):
    """Complex zero of the inverse line shape, and centre of a parabola fit.

    Energies are measured from E_r in units of the predicted width, so the
    zero should lie at -i/2. The squared amplitude is a product of incoming
    and outgoing amplitudes; the incoming one vanishes at the resonance.
    """
    E_res = resonance(f)
    gamma = -2 * E_res.imag
    t = np.linspace(-1, 1, 9)
    amp2 = np.array([outgoing_amplitude_squared(E_res.real + s * gamma, f)
                     for s in t])
    amp2 /= amp2.min()
    zeros = np.roots(np.polyfit(t, amp2, 4))
    zeros = zeros[zeros.imag < -1e-6]
    zero = zeros[np.argmin(abs(zeros))]
    c2, c1, _ = np.polyfit(t, amp2, 2)
    return zero, -c1 / (2 * c2)


f_narrow, f_line = 0.12, 0.16
zero_narrow, offset_narrow = line_analysis(f_narrow)
zero_line, offset_line = line_analysis(f_line)
for zero in (zero_narrow, zero_line):
    assert abs(zero.real) < 0.01 and abs(-2 * zero.imag - 1) < 0.01
# asymmetry comes from the change of barrier transmission across the line,
# so it must fall when the line is narrower
assert abs(offset_narrow) < abs(offset_line) / 2

# ---------- meaning of the estimate ----------
gamma_one = -2 * E_one.imag
assert 0.5 < gamma_one < 2.0
hbar_eVs = sc.hbar / sc.e


def field_for_width(target):
    return brentq(lambda f: np.log(width(f) / target), 0.07, 1.6, xtol=1e-7)


f_ns = field_for_width(hbar_eVs / 1e-9 / binding_eV)
f_ps = field_for_width(hbar_eVs / 1e-12 / binding_eV)
f_full = field_for_width(1.0)
assert f_ns < f_saddle < f_ps < 1
gamma_saddle = width(f_saddle)

# ---------- neglected effects ----------
kT_J = sc.k * temperature_K
kT_eV = kT_J / sc.e
hole_mass = 1 / (1 / mu - 1 / electron_mass)


def momentum_states(mass):
    p_th = np.sqrt(mass * sc.m_e * kT_J)
    shape = quad(lambda x: x**2 * np.exp(-x**2 / 2), 0, np.inf)[0]
    return 4 * np.pi * (p_th / sc.h)**3 * shape


mass_action = ((mu * sc.m_e * kT_J / (2 * np.pi * sc.hbar**2))**1.5
               * np.exp(-binding_eV / kT_eV))
direct = (momentum_states(electron_mass) * momentum_states(hole_mass)
          / momentum_states(electron_mass + hole_mass)
          * np.exp(-binding_eV / kT_eV))
assert abs(direct / mass_action - 1) < 1e-6

debye_nm = 1e9 * np.sqrt(eps * sc.epsilon_0 * kT_J
                         / (sc.e**2 * carriers_cm3 * 1e6))
screened_eV = -radial_ground_state(debye_nm)[0]
assert 0 < screened_eV < binding_eV


def anisotropic_energy(lengths):
    ap, ac = lengths
    inverse_r = quad(lambda c: 1 / np.sqrt(ap**2 * (1 - c**2)
                                           + ac**2 * c**2), 0, 1)[0]
    return (2 / ap**2 + mass_ratio / ac**2) / 3 - 2 * inverse_r


best = minimize(anisotropic_energy, [1.0, 0.95], method='Nelder-Mead',
                options={'xatol': 1e-7, 'fatol': 1e-10})
a_plane, a_axis = best.x
# small anisotropy: first-order change of the kinetic energy
assert abs(best.fun - (-1 + (mass_ratio - 1) / 3)) < 0.01
interband_exponent = 4 / 3 * (gap_eV / binding_eV)**1.5

# ---------- output ----------


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Binding energy E_b", binding_eV * 1e3, "meV")
show("Exciton Bohr radius a", radius_nm, "nm")
show("Implied dielectric constant", eps)
show("Implied reduced mass", mu, "electron masses")
show("Finite-difference binding", -E_fd * 1e3, "meV", 5)
show("Finite-difference mean radius", mean_nm, "nm")
show("Work estimate F_I", field_MVcm, "MV/cm")
show("Estimate with mean radius", binding_eV / mean_nm * 10, "MV/cm")
show("Coulomb field at r = a", internal_field / 1e8, "MV/cm")
show("Saddle field / F_I", f_saddle)
show("Saddle field", f_saddle * field_MVcm, "MV/cm")
show("Width at saddle field", gamma_saddle * binding_eV * 1e3, "meV", 3)
show("Lifetime at saddle field",
     hbar_eVs / (gamma_saddle * binding_eV) * 1e12, "ps", 3)
show("Resonance energy at F_I", E_one.real * binding_eV * 1e3, "meV")
show("Width at F_I / E_b", gamma_one)
show("Width at F_I", gamma_one * binding_eV * 1e3, "meV")
show("hbar/Gamma at F_I", hbar_eVs / (gamma_one * binding_eV) * 1e15, "fs", 3)
show("Field for 1 ns lifetime / F_I", f_ns)
show("Field for 1 ns lifetime", f_ns * field_MVcm, "MV/cm", 3)
show("Field for 1 ps lifetime / F_I", f_ps)
show("Field for 1 ps lifetime", f_ps * field_MVcm, "MV/cm", 3)
show("Field where width = E_b, / F_I", f_full)
show("Field where width = E_b", f_full * field_MVcm, "MV/cm", 3)
show("Stark coefficient at f = 0.02", stark_coefficient)
show("Slope of ln(f Gamma) against 1/f", slope)
show("Largest spherical-basis difference / E_b", spherical_error, "", 2)
for f_shown, zero, offset in ((f_narrow, zero_narrow, offset_narrow),
                              (f_line, zero_line, offset_line)):
    show("Line-shape test field / F_I", f_shown)
    show("  width from line shape / resonance width", -2 * zero.imag)
    show("  position difference / width", zero.real, "", 2)
    show("  parabola-fit offset / width (asymmetry)", offset, "", 2)
show("Temperature", temperature_K, "K")
show("Thermal energy", kT_eV * 1e3, "meV")
show("Electron mass input", electron_mass, "electron masses")
show("Implied hole mass", hole_mass, "electron masses", 3)
show("Mass-action density", mass_action / 1e6, "cm^-3", 3)
show("Free-carrier density for screening", carriers_cm3, "cm^-3")
show("Debye length", debye_nm, "nm", 3)
show("Statically screened binding", screened_eV * 1e3, "meV", 3)
show("Reduced-mass ratio, plane / c axis", mass_ratio)
show("Anisotropic binding / E_b", -best.fun)
show("Anisotropic estimate, field in plane",
     -best.fun / a_plane * field_MVcm, "MV/cm", 3)
show("Anisotropic estimate, field along c",
     -best.fun / a_axis * field_MVcm, "MV/cm", 3)
show("Band gap input", gap_eV, "eV")
show("Interband tunnelling exponent at F_I", interband_exponent)
show("Breakdown field input", breakdown_MVcm, "MV/cm")
show("F_I / breakdown field", field_MVcm / breakdown_MVcm, "", 3)
print("OK")
```

Printed output:

```
Binding energy E_b: 29 meV
Exciton Bohr radius a: 2.8 nm
Implied dielectric constant: 8.867
Implied reduced mass: 0.1676 electron masses
Finite-difference binding: 29 meV
Finite-difference mean radius: 4.2 nm
Work estimate F_I: 0.1036 MV/cm
Estimate with mean radius: 0.06905 MV/cm
Coulomb field at r = a: 0.2071 MV/cm
Saddle field / F_I: 0.125
Saddle field: 0.01295 MV/cm
Width at saddle field: 0.0431 meV
Lifetime at saddle field: 15.3 ps
Resonance energy at F_I: -36.14 meV
Width at F_I / E_b: 1.119
Width at F_I: 32.45 meV
hbar/Gamma at F_I: 20.3 fs
Field for 1 ns lifetime / F_I: 0.08609
Field for 1 ns lifetime: 0.00892 MV/cm
Field for 1 ps lifetime / F_I: 0.1895
Field for 1 ps lifetime: 0.0196 MV/cm
Field where width = E_b, / F_I: 0.9207
Field where width = E_b: 0.0954 MV/cm
Stark coefficient at f = 0.02: -1.128
Slope of ln(f Gamma) against 1/f: -1.302
Largest spherical-basis difference / E_b: 1.4e-07
Line-shape test field / F_I: 0.12
  width from line shape / resonance width: 1
  position difference / width: -0.00042
  parabola-fit offset / width (asymmetry): 0.0086
Line-shape test field / F_I: 0.16
  width from line shape / resonance width: 1
  position difference / width: 0.00029
  parabola-fit offset / width (asymmetry): 0.057
Temperature: 300 K
Thermal energy: 25.85 meV
Electron mass input: 0.2 electron masses
Implied hole mass: 1.03 electron masses
Mass-action density: 2.8e+17 cm^-3
Free-carrier density for screening: 1e+17 cm^-3
Debye length: 11.3 nm
Statically screened binding: 16.9 meV
Reduced-mass ratio, plane / c axis: 0.8
Anisotropic binding / E_b: 1.076
Anisotropic estimate, field in plane: 0.117 MV/cm
Anisotropic estimate, field along c: 0.126 MV/cm
Band gap input: 3.4 eV
Interband tunnelling exponent at F_I: 1693
Breakdown field input: 3 MV/cm
F_I / breakdown field: 0.0345
OK
```
